# Why Brownian Motion Adds Little to Nanofluid Heat Conduction: a numerical check

```python
"""
Result under test: Brownian spheres in a liquid carry heat with conductivity
    k_B = chi * phi * rho_p*c_p * D,   0 < chi < 1,
so k_B/k_f = chi * phi * (rho_p*c_p/(rho_f*c_f)) * D/alpha is tiny.
phi: volume fraction; D: particle diffusivity; alpha: liquid thermal
diffusivity; chi: reduction by thermal lag; p: particle; f: liquid.
Static conduction through the particles is computed for comparison.
All material parameters are round, rough values of an oxide-water regime.
"""
import numpy as np
from scipy.constants import k as boltzmann, g as gravity
from scipy.integrate import quad
from scipy.linalg import eigh, solve_banded

# Chosen inputs, SI units
temperature = 300.0
radius = 10e-9
phi = 0.02
viscosity = 0.9e-3
rho_f, c_f, k_f = 1000.0, 4200.0, 0.6
rho_p, c_p, k_p = 4000.0, 800.0, 30.0
interface_conductance = 1e8
gap, delta_T = 1e-3, 1.0
expansion = 3e-4
soret = 0.05
layer = 1e-9
warm_temperature, warm_viscosity = 350.0, 0.37e-3

kT = boltzmann * temperature
alpha = k_f / (rho_f * c_f)
nu = viscosity / rho_f
prandtl = nu / alpha
capacity_ratio = rho_p * c_p / (rho_f * c_f)
D = kT / (6 * np.pi * viscosity * radius)
mass = rho_p * 4 * np.pi * radius**3 / 3
tau_v = mass / (6 * np.pi * viscosity * radius)
tau_th = rho_p * c_p * radius**2 / (3 * k_f)
speed = np.sqrt(kT / mass)
chi_simple = 1 / (1 + tau_v / tau_th)


# Test 1: count the heat carried through a plane by Langevin particles.
# Units: velocity memory time = 1, thermal speed = 1, hence D = 1; T = x.
def counted_flux(cooling_time, seed):
    rng = np.random.default_rng(seed)
    number, half, dt = 20000, 10.0, 0.05
    warmup, steps = 400, 2000
    x = rng.uniform(-half, half, number)
    v = rng.normal(size=number)
    temp = x.copy()
    keep_v = np.exp(-dt)
    kick = np.sqrt(1 - keep_v**2)
    keep_t = np.exp(-dt / cooling_time)
    heat = 0.0
    for step in range(warmup + steps):
        new_x = x + v * dt
        middle = 0.5 * (x + new_x)
        new_temp = middle + (temp - middle) * keep_t
        if step >= warmup:
            right = (x < 0) & (new_x >= 0)
            left = (x >= 0) & (new_x < 0)
            carried = 0.5 * (temp + new_temp)
            heat += carried[right].sum() - carried[left].sum()
        outside = np.abs(new_x) > half
        new_x[outside] = (np.sign(new_x[outside]) * 2 * half
                          - new_x[outside])
        v[outside] *= -1
        x, temp = new_x, new_temp
        v = keep_v * v + kick * rng.normal(size=number)
    density = number / (2 * half)
    return -heat / (steps * dt * density)


cooling_times = (3.0, 0.3)
simulated = [counted_flux(t, 10 + i) for i, t in enumerate(cooling_times)]
predicted = [1 / (1 + 1 / t) for t in cooling_times]
for measured, expected in zip(simulated, predicted):
    # Five percent covers sampling noise of a finite number of crossings.
    assert abs(measured / expected - 1) < 0.05


# Test 2: cooling spectrum with heat memory of a liquid at rest.
# This chi is a low estimate: liquid dragged along by the particle shares
# its temperature offset, so the particle keeps its heat longer. Including
# that liquid gives chi of about 0.8 and k_B/k_f of about 2.1 ppm. With
# interface resistance in both gains, the static one is about 5e3 times larger.
# Units: length = radius, time = radius^2/alpha.
cool = capacity_ratio / 3
inertia = tau_v * alpha / radius**2


def spectrum(rate):
    width = np.sqrt(rate) / cool
    return width / np.pi / ((1 / cool - rate)**2 + width**2)


def velocity_response(rate):
    return 1 / (1 + rate * inertia + np.sqrt(rate / prandtl)
                + rate / (9 * prandtl))


def spectral_average(function):
    def integrand(y):
        rate = np.exp(y)
        return rate * spectrum(rate) * function(rate)
    return sum(quad(integrand, lo, hi, limit=300)[0]
               for lo, hi in ((-40, -5), (-5, 5), (5, 50)))


norm = spectral_average(lambda rate: 1.0)
remaining = spectral_average(lambda rate: np.exp(-rate * cool))
chi = spectral_average(velocity_response)

edges = np.geomspace(1, 200, 601)
nodes = np.r_[1.0, np.sqrt(edges[1:] * edges[:-1])]
heat_capacity = np.r_[capacity_ratio / 3, np.diff(edges**3) / 3]
links = 1 / (1 / nodes[:-1] - 1 / nodes[1:])
matrix = np.diag(np.r_[links, 0] + np.r_[0, links])
matrix -= np.diag(links, 1) + np.diag(links, -1)
matrix /= np.sqrt(np.outer(heat_capacity, heat_capacity))
rates, modes = eigh(matrix)
rates = np.maximum(rates, 0)
weights = modes[0]**2
remaining_shells = np.sum(weights * np.exp(-rates * cool))
chi_shells = np.sum(weights * velocity_response(rates))
assert abs(norm - 1) < 1e-5
# One percent allows for the finite shell thickness.
assert abs(remaining_shells / remaining - 1) < 0.01
assert abs(chi_shells / chi - 1) < 0.01
assert 0 < chi < 1


# Test 3: thermal stirring of the liquid averaged over a sphere surface.
def memory(s):
    return np.sqrt(np.pi / s) * (1 - np.exp(-1 / s)) / 4


direct_memory = quad(lambda q: np.sin(q)**2 * np.exp(-0.5 * q*q),
                     0, 15, limit=200)[0]
assert abs(direct_memory / memory(0.5) - 1) < 1e-7
time_integral = (quad(lambda u: 2*u*memory(u*u), 0, 1)[0]
                 + quad(lambda u: 2*u*memory(u*u), 1, np.inf)[0])


def stirring(heat_diffusivity):
    return (kT / rho_f * time_integral / (3 * np.pi**2 * radius)
            / (nu + heat_diffusivity))


assert abs(stirring(0.0) / D - 1) < 1e-6
D_stir = stirring(alpha)
stir_formula = kT / (6 * np.pi * radius * rho_f * (nu + alpha))
assert abs(D_stir / stir_formula - 1) < 1e-6
assert D_stir < D


# Test 4: static dipole strength of a sphere, with interface resistance.
def dipole_formula(resistance):
    effective = k_p / (1 + k_p * resistance / radius)
    return (effective - k_f) / (effective + 2 * k_f)


def dipole_numerical(resistance):
    count, outer = 4000, 5.0
    h = outer / count
    r = (np.arange(count) + 0.5) * h
    cond = np.where(r < 1, k_p / k_f, 1.0)
    face = np.arange(1, count) * h
    series = h / (2 * cond[:-1]) + h / (2 * cond[1:])
    series[int(round(1 / h)) - 1] += resistance * k_f / radius
    link = face**2 / series
    bands = np.zeros((3, count))
    bands[0, 1:] = link
    bands[2, :-1] = link
    bands[1] = -(np.r_[link, 0] + np.r_[0, link]) - 2 * cond * h
    bands[1, -1] = 1
    bands[2, -2] = 0
    source = np.zeros(count)
    source[-1] = 1
    field = solve_banded((1, 1), bands, source)
    pick = np.array([count // 2, count - 1])
    system = np.column_stack((r[pick], r[pick]**-2))
    uniform, dipole = np.linalg.solve(system, field[pick])
    return -dipole / uniform


resistance = 1 / interface_conductance
beta_perfect = dipole_formula(0.0)
beta_real = dipole_formula(resistance)
for value, beta in ((0.0, beta_perfect), (resistance, beta_real)):
    # The tolerance covers the finite radial grid.
    assert abs(dipole_numerical(value) - beta) < 1e-3

ratio_D = D / alpha
upper = phi * capacity_ratio * ratio_D
brownian = chi * upper
static_perfect = 3 * phi * beta_perfect
static_real = 3 * phi * beta_real
stir_ratio = D_stir / alpha
assert brownian < upper < stir_ratio < static_real

# Sizes of effects outside the main model
aligned = phi * (k_p / k_f - 1)
layered = static_perfect * (1 + layer / radius)**3
D_warm = (boltzmann * warm_temperature
          / (6 * np.pi * warm_viscosity * radius))
settling = (2 * (rho_p - rho_f) * gravity * radius**2
            / (9 * viscosity))
rayleigh = gravity * expansion * delta_T * gap**3 / (nu * alpha)
equal_radius = kT / (6 * np.pi * viscosity * alpha)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Particle radius", radius * 1e9, "nm")
show("Particle volume fraction", phi * 100, "%")
show("Liquid viscosity", viscosity * 1e3, "mPa s")
show("Liquid density", rho_f, "kg/m3")
show("Liquid specific heat", c_f, "J/(kg K)")
show("Liquid conductivity", k_f, "W/(m K)")
show("Particle density", rho_p, "kg/m3")
show("Particle specific heat", c_p, "J/(kg K)")
show("Particle conductivity", k_p, "W/(m K)")
show("Interface conductance", interface_conductance / 1e6, "MW/(m2 K)")
show("Particle diffusivity D", D * 1e12, "um2/s")
show("Liquid thermal diffusivity alpha", alpha * 1e12, "um2/s")
show("D/alpha", ratio_D)
show("Heat-capacity ratio per volume", capacity_ratio)
show("Prandtl number", prandtl)
show("One-axis thermal speed", speed, "m/s")
show("Velocity memory time", tau_v * 1e9, "ns")
show("Persistence path", speed * tau_v * 1e9, "nm")
show("Misleading ratio speed*radius/alpha", speed * radius / alpha)
show("Particle cooling time", tau_th * 1e9, "ns")
show("Heat diffusion time radius^2/alpha", radius**2 / alpha * 1e9, "ns")
show("Particle diffusion time radius^2/D", radius**2 / D * 1e6, "us")
for t, measured, expected in zip(cooling_times, simulated, predicted):
    print(f"Cooling/velocity time {t:g}: chi counted {measured:.3f},"
          f" formula {expected:.3f}")
show("Example chi, exponential model", chi_simple)
show("Low estimate of chi, liquid at rest", chi)
show("Same low estimate, shell solution", chi_shells)
show("Upper bound k_B/k_f (chi=1)", upper * 1e6, "ppm")
show("Low estimate of Brownian gain k_B/k_f", brownian * 1e6, "ppm")
show("Low estimate of Brownian k_B", brownian * k_f * 1e6, "uW/(m K)")
show("Stirring diffusivity", D_stir * 1e12, "um2/s")
show("All stirring/alpha, generous estimate", stir_ratio * 100, "%")
show("Dipole strength beta, perfect interface", beta_perfect)
show("Dipole strength beta, resistive interface", beta_real)
show("Static gain, perfect interface", static_perfect * 100, "%")
show("Static gain, resistive interface", static_real * 100, "%")
show("Static resistive gain/low Brownian estimate", static_real / brownian)
show("Radius at which D would equal alpha", equal_radius * 1e12, "pm")
show("Aligned continuous columns, ideal gain", aligned * 100, "%")
show("Assumed conducting liquid layer", layer * 1e9, "nm")
show("Static gain with that layer", layered * 100, "%")
show("Suspension viscosity rise 2.5 phi", 2.5 * phi * 100, "%")
show("Warm case temperature", warm_temperature, "K")
show("Warm case viscosity", warm_viscosity * 1e3, "mPa s")
show("Warm D / cold alpha", D_warm / alpha)
show("Test gap", gap * 1e3, "mm")
show("Temperature difference across gap", delta_T, "K")
show("Settling speed", settling * 1e9, "nm/s")
show("Settling speed*gap/alpha", settling * gap / alpha)
show("Assumed Soret coefficient", soret, "1/K")
show("Relative concentration change, Soret only", soret * delta_T * 100, "%")
show("Assumed thermal expansion", expansion, "1/K")
show("Rayleigh number of gap, thermal expansion only", rayleigh)
print("verified")
```

Running it gives:

```
Temperature: 300 K
Particle radius: 10 nm
Particle volume fraction: 2 %
Liquid viscosity: 0.9 mPa s
Liquid density: 1000 kg/m3
Liquid specific heat: 4200 J/(kg K)
Liquid conductivity: 0.6 W/(m K)
Particle density: 4000 kg/m3
Particle specific heat: 800 J/(kg K)
Particle conductivity: 30 W/(m K)
Interface conductance: 100 MW/(m2 K)
Particle diffusivity D: 24.42 um2/s
Liquid thermal diffusivity alpha: 1.429e+05 um2/s
D/alpha: 0.0001709
Heat-capacity ratio per volume: 0.7619
Prandtl number: 6.3
One-axis thermal speed: 0.4972 m/s
Velocity memory time: 0.09877 ns
Persistence path: 0.04911 nm
Misleading ratio speed*radius/alpha: 0.0348
Particle cooling time: 0.1778 ns
Heat diffusion time radius^2/alpha: 0.7 ns
Particle diffusion time radius^2/D: 4.096 us
Cooling/velocity time 3: chi counted 0.749, formula 0.750
Cooling/velocity time 0.3: chi counted 0.230, formula 0.231
Example chi, exponential model: 0.6429
Low estimate of chi, liquid at rest: 0.2212
Same low estimate, shell solution: 0.2213
Upper bound k_B/k_f (chi=1): 2.604 ppm
Low estimate of Brownian gain k_B/k_f: 0.5762 ppm
Low estimate of Brownian k_B: 0.3457 uW/(m K)
Stirring diffusivity: 21.07 um2/s
All stirring/alpha, generous estimate: 0.01475 %
Dipole strength beta, perfect interface: 0.9423
Dipole strength beta, resistive interface: 0.1696
Static gain, perfect interface: 5.654 %
Static gain, resistive interface: 1.018 %
Static resistive gain/low Brownian estimate: 1.767e+04
Radius at which D would equal alpha: 1.709 pm
Aligned continuous columns, ideal gain: 98 %
Assumed conducting liquid layer: 1 nm
Static gain with that layer: 7.525 %
Suspension viscosity rise 2.5 phi: 5 %
Warm case temperature: 350 K
Warm case viscosity: 0.37 mPa s
Warm D / cold alpha: 0.000485
Test gap: 1 mm
Temperature difference across gap: 1 K
Settling speed: 0.7264 nm/s
Settling speed*gap/alpha: 5.085e-06
Assumed Soret coefficient: 0.05 1/K
Relative concentration change, Soret only: 5 %
Assumed thermal expansion: 0.0003 1/K
Rayleigh number of gap, thermal expansion only: 22.88
verified
```
